# Why an exothermic precursor half-reaction need not be self-limiting: a program that tests the result

```python
"""
Result under test: an exothermic surface half-reaction is self-limiting only
if the saturated surface cannot keep adding material. Site-regenerating
decomposition gives steady growth a*kd/(a+r+kd); reversible condensation is
bounded for x=p/psat<1 and unbounded for x>1, however strong the first bond.

Symbols: a = attachment rate per empty site, r = reverse exchange rate,
kd = decomposition rate, dH = half-reaction enthalpy, g = probability that
decomposition reopens a site, x = pressure/saturation pressure,
c = extra binding factor of the first layer. One layer = one precursor/site.
All material parameters are round model inputs, not measured values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

kB = const.k
kB_eV = const.k / const.e
torr = const.atm / 760.0

pressure_torr = 0.01
pressure = pressure_torr * torr
molar_mass_g = 350.0
mass = molar_mass_g * 1e-3 / const.N_A
site_density = 3.0e18
sticking = 0.003
pulse = 2.0
enthalpy = -1.5
byproduct_ratio = 0.01
barrier = 1.5
attempt_rate = 1.0e13
saturation_temperature = 350.0
latent_heat = 0.9
molecular_volume_nm3 = 0.22
tungsten_density_nm3 = 63.0
diffusivity = 50e-4
boundary_layer = 0.01
areal_heat_capacity = 1000.0
tolerated_excess = 0.05


def kinetic_velocity(T):
    return np.sqrt(kB * T / (2 * np.pi * mass))


def arrival_flux(T):
    return pressure / np.sqrt(2 * np.pi * mass * kB * T)


def attachment_rate(T):
    return sticking * arrival_flux(T) / site_density


def reverse_rate(T, dH):
    return attachment_rate(T) * byproduct_ratio * np.exp(dH / (kB_eV * T))


def decomposition_rate(T, energy=barrier):
    return attempt_rate * np.exp(-energy / (kB_eV * T))


def saturation_ratio(T):
    # The chosen pressure saturates at saturation_temperature.
    return np.exp(latent_heat / kB_eV * (1 / T - 1 / saturation_temperature))


def added_layers(a, r, kd, t):
    total = a + r + kd
    steady = a / total
    return kd * steady * t + steady * (1 - kd / total) * (-np.expm1(-total * t))


def column_mean(a, r, kd, t, g=1.0, max_buried=65):
    """Mean atoms per site from an explicit master equation.

    State labels: 0 empty, 1 ligand-covered, 2 permanently blocked.
    """
    size = 3 * max_buried
    generator = np.zeros((size, size))
    content = np.zeros(size)

    def transition(start, end, rate):
        generator[end, start] += rate
        generator[start, start] -= rate

    for n in range(max_buried):
        empty, covered, blocked = 3 * n, 3 * n + 1, 3 * n + 2
        content[empty] = content[blocked] = n
        content[covered] = n + 1
        transition(empty, covered, a)
        transition(covered, empty, r)
        if n + 1 < max_buried:
            transition(covered, 3 * (n + 1), g * kd)
            transition(covered, 3 * (n + 1) + 2, (1 - g) * kd)
    start = np.zeros(size)
    start[0] = 1
    return content @ (expm(generator * t) @ start)


def multilayer_generator(up, down, c, highest):
    matrix = np.zeros((highest + 1, highest + 1))
    for n in range(highest):
        loss = down / c if n == 0 else down
        matrix[n + 1, n] += up
        matrix[n, n] -= up
        matrix[n, n + 1] += loss
        matrix[n + 1, n + 1] -= loss
    return matrix


def stationary_layers(x, c, highest=120):
    matrix = multilayer_generator(x, 1.0, c, highest)
    matrix[-1, :] = 1.0
    rhs = np.zeros(highest + 1)
    rhs[-1] = 1.0
    return np.arange(highest + 1) @ np.linalg.solve(matrix, rhs)


def multilayer_formula(x, c):
    return c * x / ((1 - x) * (1 - x + c * x))


def condensation_flux(n_far, n_sat, T):
    return (n_far - n_sat) / (1 / kinetic_velocity(T) + boundary_layer / diffusivity)


def discretized_flux(n_far, n_sat, T, points=31):
    """Solve steady diffusion with exchange at the surface."""
    h = boundary_layer / (points - 1)
    matrix = np.zeros((points, points))
    rhs = np.zeros(points)
    v = kinetic_velocity(T)
    matrix[0, 0] = diffusivity / h + v
    matrix[0, 1] = -diffusivity / h
    rhs[0] = v * n_sat
    for i in range(1, points - 1):
        matrix[i, i - 1:i + 2] = [1, -2, 1]
    matrix[-1, -1] = 1
    rhs[-1] = n_far
    density = np.linalg.solve(matrix, rhs)
    return v * (density[0] - n_sat)


def depleted_layers(T, transfer_velocity):
    """Exposure with precursor depletion; the tiny reverse rate is omitted."""
    a, kd = attachment_rate(T), decomposition_rate(T)
    ratio = sticking * kinetic_velocity(T) / transfer_velocity

    def rhs(_, y):
        empty = 1 - y[0]
        uptake = a * empty / (1 + ratio * empty)
        return [uptake - kd * y[0], uptake]

    return solve_ivp(rhs, (0, pulse), [0, 0], rtol=1e-9, atol=1e-11).y[1, -1]


# Arrival flux from the Maxwell velocity distribution.
T_test = 500.0
thermal_speed = np.sqrt(kB * T_test / mass)
one_way = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
flux_integral = pressure / (kB * T_test) * thermal_speed * one_way
assert np.isclose(flux_integral, arrival_flux(T_test), rtol=1e-8)

# Reverse exchange from minimization of the surface free energy.
endothermic = 0.1


def surface_free_energy(theta):
    mixing = theta * np.log(theta) + (1 - theta) * np.log(1 - theta)
    drive = endothermic / (kB_eV * T_test) + np.log(byproduct_ratio)
    return theta * drive + mixing


minimum = minimize_scalar(surface_free_energy, bounds=(1e-8, 1 - 1e-8),
                          method="bounded", options={"xatol": 1e-10})
a_test = attachment_rate(T_test)
r_test = reverse_rate(T_test, endothermic)
endothermic_plateau = a_test / (a_test + r_test)
# A flat minimum limits the coordinate precision of the minimizer.
assert abs(minimum.x - endothermic_plateau) < 1e-6
assert np.isclose(column_mean(a_test, r_test, 0.0, 20.0),
                  endothermic_plateau, atol=1e-9)

# Growth law and finite regeneration limit from explicit column states.
for time in (0.2, 1.0, 3.0):
    assert np.isclose(column_mean(5, 1, 2, time), added_layers(5, 1, 2, time),
                      rtol=1e-8)
finite_total = column_mean(5, 1, 2, 100.0, g=0.6)
assert np.isclose(finite_total, 1 / (1 - 0.6), rtol=1e-8)

# More exothermic exchange does not reduce continued growth.
hot = 600.0
a_hot, kd_hot = attachment_rate(hot), decomposition_rate(hot)
enthalpy_cases = (0.1, -0.5, -1.5)
growth_rates = []
for dH in enthalpy_cases:
    r_hot = reverse_rate(hot, dH)
    slope = (column_mean(a_hot, r_hot, kd_hot, 3.0)
             - column_mean(a_hot, r_hot, kd_hot, 2.0))
    predicted = a_hot * kd_hot / (a_hot + r_hot + kd_hot)
    assert np.isclose(slope, predicted, rtol=1e-6)
    growth_rates.append(slope)
assert growth_rates[0] < growth_rates[1] < growth_rates[2]

# Bounded and unbounded condensation from explicit layer populations.
for x, c in ((0.3, 2.0), (0.6, 50.0), (0.7, 1000.0)):
    assert np.isclose(stationary_layers(x, c), multilayer_formula(x, c), rtol=1e-7)
assert np.isclose(stationary_layers(0.6, 1e6), 1 / (1 - 0.6), rtol=1e-5)
for c in (1.0, 50.0):
    matrix = multilayer_generator(3.0, 1.0, c, 150)
    start = np.zeros(151)
    start[0] = 1
    early = expm(matrix * 20) @ start
    later = expm(matrix * 22) @ start
    drift = np.arange(151) @ (later - early) / 2
    assert abs(drift - 2.0) < 1e-3

# Condensation and purge at the exchange rate of a thick condensate, with gas
# diffusion. Thin condensate evaporates more slowly because some columns are
# bare, so the purge time is a lower bound on the clearing time.
cold = 345.0
x_cold = saturation_ratio(cold)
n_far = pressure / (kB * cold)
n_sat = n_far / x_cold
cold_flux = condensation_flux(n_far, n_sat, cold)
assert np.isclose(cold_flux, discretized_flux(n_far, n_sat, cold), rtol=1e-8)
purge_flux = -discretized_flux(0.0, n_sat, cold)
purge_time = cold_flux * pulse / purge_flux
assert np.isclose(purge_time, pulse * (x_cold - 1), rtol=1e-8)

# Temperature edges for the tolerated excess.
x_edge = tolerated_excess / (1 + tolerated_excess)
lower_edge = 1 / (1 / saturation_temperature
                  + kB_eV / latent_heat * np.log(x_edge))
assert np.isclose(stationary_layers(saturation_ratio(lower_edge), 1e8),
                  1 + tolerated_excess, rtol=1e-6)


def upper_estimate(energy):
    return energy / (kB_eV * np.log(attempt_rate * pulse / tolerated_excess))


def chemical_layers(T, time=pulse):
    return added_layers(attachment_rate(T), reverse_rate(T, enthalpy),
                        decomposition_rate(T), time)


upper_edge = brentq(lambda T: chemical_layers(T) - 1 - tolerated_excess, 430, 600)
# The estimate ignores the finite time needed to fill the first sites.
assert abs(upper_edge - upper_estimate(barrier)) < 3.0

# Depletion calculation must recover the growth law for rapid gas transport.
assert np.isclose(depleted_layers(hot, 1e9), chemical_layers(hot), rtol=1e-6)
transfer = diffusivity / boundary_layer
depleted_hot = depleted_layers(hot, transfer)
depleted_mid = depleted_layers(450.0, transfer)

reaction_heating = site_density * abs(enthalpy) * const.e / areal_heat_capacity
condensation_heating = cold_flux * pulse * latent_heat * const.e / areal_heat_capacity
gas_inventory = pressure / (kB * hot) * boundary_layer / site_density
gas_same = gas_inventory * kd_hot
gas_higher = gas_inventory * decomposition_rate(hot, barrier + 0.3)

print("INPUTS: round model values")
print(f"Pressure: {pressure_torr:.3f} Torr; pulse: {pulse:.1f} s")
print(f"Precursor molar mass: {molar_mass_g:.0f} g/mol")
print(f"Site density: {site_density/1e18:.1f} nm^-2; sticking: {sticking:.3f}")
print(f"Half-reaction enthalpy: {enthalpy:.2f} eV")
print(f"Byproduct/precursor pressure ratio: {byproduct_ratio:.3f}")
print(f"Decomposition barrier: {barrier:.2f} eV; prefactor: {attempt_rate:.1e} s^-1")
print(f"Saturation temperature: {saturation_temperature:.0f} K")
print(f"Latent heat: {latent_heat:.2f} eV")
print(f"Precursor volume in condensate: {molecular_volume_nm3:.2f} nm^3")
print(f"W atomic density, rough: {tungsten_density_nm3:.0f} nm^-3")
print(f"Gas diffusivity: {diffusivity*1e4:.0f} cm^2/s")
print(f"Boundary layer: {boundary_layer*100:.1f} cm")
print(f"Wafer heat capacity: {areal_heat_capacity:.0f} J/(m^2 K)")
print("SELF-LIMITATION AND ENTHALPY")
print(f"Arrival flux at 500 K: {arrival_flux(500)/1e18:.1f} nm^-2 s^-1")
print(f"Endothermic case: dH={endothermic:+.2f} eV, T={T_test:.0f} K")
print(f"Its plateau without decomposition: {endothermic_plateau:.4f} layers")
for dH, rate in zip(enthalpy_cases, growth_rates):
    print(f"600 K, dH={dH:+.1f} eV: steady growth {rate:.4f} layers/s")
print(f"Total for reopening probability 0.6: {finite_total:.3f} layers")
print("CHEMICAL UPTAKE, no gas depletion or condensate")
print("T(K)  a(s^-1)  kd(s^-1)  N(2 s)  N(4 s)  W at 2 s(nm)")
for T in (400, 450, 500, 550, 600):
    layers = chemical_layers(T)
    thickness = layers * site_density / 1e18 / tungsten_density_nm3
    print(f"{T:3d}   {attachment_rate(T):6.3f}   {decomposition_rate(T):.3e}"
          f"  {layers:6.4f}  {chemical_layers(T, 2*pulse):6.4f}  {thickness:.4f}")
print("CONDENSATION")
for T in (360, 400, 450):
    x = saturation_ratio(T)
    print(f"{T} K: p/psat={x:.5f}, extra layers={x/(1-x):.5f}")
print(f"{cold:.0f} K: p/psat={x_cold:.4f}, unbounded")
print(f"Condensation flux at 345 K: {cold_flux/1e18:.2f} nm^-2 s^-1")
condensate = cold_flux / 1e18 * pulse * molecular_volume_nm3
print(f"Condensate after 2 s at 345 K, thick-condensate estimate: {condensate:.2f} nm")
print(f"Lower bound on purge time at 345 K: {purge_time:.3f} s")
print(f"TEMPERATURE WINDOW for excess {tolerated_excess:.2f} layers")
print(f"Lower edge: {lower_edge:.1f} K; upper edge: {upper_edge:.1f} K")
print(f"Simple upper-edge estimate: {upper_estimate(barrier):.1f} K")
print(f"Estimate for barrier 1.4 eV: {upper_estimate(1.4):.1f} K")
print(f"Estimate for barrier 1.6 eV: {upper_estimate(1.6):.1f} K")
print("NEGLECTED EFFECTS")
print(f"450 K uptake with gas depletion: {depleted_mid:.4f} layers")
print(f"600 K uptake with gas depletion: {depleted_hot:.4f} layers")
print(f"600 K gas decomposition, same barrier: {gas_same:.3f} layers/s")
print(f"600 K gas decomposition, barrier +0.3 eV: {gas_higher:.5f} layers/s")
print(f"Half-reaction wafer heating: {reaction_heating*1000:.3f} mK")
print(f"Condensation wafer heating in 2 s: {condensation_heating*1000:.2f} mK")
print("checks complete")
```

Running it gives:

```
INPUTS: round model values
Pressure: 0.010 Torr; pulse: 2.0 s
Precursor molar mass: 350 g/mol
Site density: 3.0 nm^-2; sticking: 0.003
Half-reaction enthalpy: -1.50 eV
Byproduct/precursor pressure ratio: 0.010
Decomposition barrier: 1.50 eV; prefactor: 1.0e+13 s^-1
Saturation temperature: 350 K
Latent heat: 0.90 eV
Precursor volume in condensate: 0.22 nm^3
W atomic density, rough: 63 nm^-3
Gas diffusivity: 50 cm^2/s
Boundary layer: 1.0 cm
Wafer heat capacity: 1000 J/(m^2 K)
SELF-LIMITATION AND ENTHALPY
Arrival flux at 500 K: 8397.1 nm^-2 s^-1
Endothermic case: dH=+0.10 eV, T=500 K
Its plateau without decomposition: 0.9076 layers
600 K, dH=+0.1 eV: steady growth 1.8000 layers/s
600 K, dH=-0.5 eV: steady growth 1.8937 layers/s
600 K, dH=-1.5 eV: steady growth 1.8937 layers/s
Total for reopening probability 0.6: 2.500 layers
CHEMICAL UPTAKE, no gas depletion or condensate
T(K)  a(s^-1)  kd(s^-1)  N(2 s)  N(4 s)  W at 2 s(nm)
400    9.388   1.261e-06  1.0000  1.0000  0.0476
450    8.851   1.588e-04  1.0003  1.0006  0.0476
500    8.397   7.597e-03  1.0134  1.0286  0.0483
550    8.006   1.799e-01  1.3085  1.6605  0.0623
600    7.665   2.515e+00  4.3544  8.1419  0.2074
CONDENSATION
360 K: p/psat=0.43653, extra layers=0.77472
400 K: p/psat=0.02399, extra layers=0.02458
450 K: p/psat=0.00132, extra layers=0.00132
345 K: p/psat=1.5411, unbounded
Condensation flux at 345 K: 48.46 nm^-2 s^-1
Condensate after 2 s at 345 K, thick-condensate estimate: 21.32 nm
Lower bound on purge time at 345 K: 1.082 s
TEMPERATURE WINDOW for excess 0.05 layers
Lower edge: 389.8 K; upper edge: 519.8 K
Simple upper-edge estimate: 517.7 K
Estimate for barrier 1.4 eV: 483.2 K
Estimate for barrier 1.6 eV: 552.2 K
NEGLECTED EFFECTS
450 K uptake with gas depletion: 1.0003 layers
600 K uptake with gas depletion: 4.2413 layers
600 K gas decomposition, same barrier: 1.349 layers/s
600 K gas decomposition, barrier +0.3 eV: 0.00408 layers/s
Half-reaction wafer heating: 0.721 mK
Condensation wafer heating in 2 s: 13.98 mK
checks complete
```
